# The amfX2C picture-change correction for atoms, tested on xenon, part 2

The amfX2C scheme reduces 4c, no-pair Dirac–Coulomb Kohn–Sham theory (point nucleus, spin-unpolarised LDA), to two components. Units are Hartree atomic, $c=137.036$; errors are differences from 4c in the same basis.

For each $\kappa$ ($l$ for $j=l-\tfrac12$, $-l-1$ for $j=l+\tfrac12$), $n$ Gaussians $r^{l+1}e^{-ar^2}$ and their images under $d=\partial_r+\kappa/r$ are orthonormalised to $P_a$ and $Q_b$. In these, a potential $v$ has diagonal blocks $v^{LL}$, $v^{SS}$, together $v^{(4)}$; $h$ is the one-electron matrix. The upper $n$ eigenvectors $(C_L;C_S)$ of $F$ give
$$X=C_SC_L^{-1},\qquad R=(1+X^\dagger X)^{-1/2},\qquad U=\begin{pmatrix}R\\XR\end{pmatrix}\tag{2}$$
and $\tilde C=R^{-1}C_L$. X2C-1e uses $F=h$ and no $\Delta$; amfX2C uses the converged 4c $F_0$, with density matrix $D_0^{(4)}$. Then $\tilde h=U^\dagger hU$, $D_0=U^\dagger D_0^{(4)}U$. The density $\rho^{(4)}[D]$ belongs to $UDU^\dagger$; $\rho^{(2)}[D]$ contracts $D$ with $P_aP_b$:
$$\int v\,\rho^{(4)}[D]=\operatorname{tr}U^\dagger v^{(4)}U\,D,\qquad\int v\,\rho^{(2)}[D]=\operatorname{tr}v^{LL}D.\tag{4}$$
The Darwin and spin–orbit terms are
$$U^\dagger v^{(4)}U-v=\frac{\nabla^2v}{8c^2}-\frac{(\kappa+1)}{4c^2}\frac{v'}{r}+O(c^{-4}).\tag{5}$$
The corrections are
$$\Delta^{2e}=U^\dagger v_H^{(4)}[\rho_0^{(4)}]\,U-v_H^{LL}[\rho_0^{(2)}],\qquad\Delta^{xc}=U^\dagger v_{xc}^{(4)}[\rho_0^{(4)}]\,U-v_{xc}^{LL}[\rho_0^{(2)}],\tag{6}$$
$$\Delta E_{xc}=E_{xc}[\rho_0^{(4)}]-E_{xc}[\rho_0^{(2)}],\qquad E_c=-\tfrac12\operatorname{tr}\Delta^{2e}D_0-\operatorname{tr}\Delta^{xc}D_0+\Delta E_{xc}.\tag{7}$$
At leading order $\Delta^{2e}$ contains the Darwin term twice, from the operator and from the density. $\Delta_l$ averages $\Delta=\Delta^{2e}+\Delta^{xc}$ over $j$ with degeneracies; $\Delta^{SO}=\Delta-\Delta_l$. The energy
$$E[D]=\operatorname{tr}(\tilde h+\Delta)D+E_H\big[\rho^{(2)}[D]\big]+E_{xc}\big[\rho^{(2)}[D]\big]+E_c\tag{9}$$
has derivative $F[D]$ and obeys Janak's theorem, $dE/dn_i=\varepsilon_i$. Using
$$\operatorname{tr}\Delta^{2e}D_0=(\rho_0^{(4)}|\rho_0^{(4)})-(\rho_0^{(2)}|\rho_0^{(2)})=2\big(E_H[\rho_0^{(4)}]-E_H[\rho_0^{(2)}]\big),\tag{10}$$
one finds the fixed-point identity: $F[D_0]=U^\dagger F_0U$, $E[D_0]=E^{(4)}$.

Remove $\lambda$ electrons from shell $i$ (one-electron density $\rho_i$, enclosed charge $N_i$), keeping $U$, $\Delta$, $E_c$. With $E_{fr}$ the 4c energy in the frozen range of $U$, $E-E_{fr}\approx K$,
$$K[\delta D]=\tfrac12(\delta\rho^{(2)}|\delta\rho^{(2)})-\tfrac12(\delta\rho^{(4)}|\delta\rho^{(4)})+\tfrac12\!\int\! f_{xc}[\rho_0^{(2)}](\delta\rho^{(2)})^2-\tfrac12\!\int\! f_{xc}[\rho_0^{(4)}](\delta\rho^{(4)})^2,\tag{11}$$
up to $-\tfrac12gH^{-1}g$ from relaxation ($g$ orbital gradient of $K$, $H$ orbital Hessian). Its unrelaxed Hartree part and the frozen-$U$ error are
$$K_H\approx\lambda^2\Big[\frac{\pi}{2c^2}\int\rho_i^2\,d^3r-\frac{\kappa+1}{4c^2}\Big\langle\frac{N_i(r)}{r^3}\Big\rangle_i\Big],\tag{12}$$
$$E_{fr}-E^{(4)}\approx-\sum_i n_i\sum_p\frac{|F_{pi}|^2}{\varepsilon_i-\varepsilon_p}<0,\tag{13}$$
with $i$ occupied, $p$ negative-energy. The half-trace energy $E_{1/2}$ replaces $\operatorname{tr}\Delta D+E_c$ by $\tfrac12\operatorname{tr}\Delta^{2e}D+\Delta E_{xc}$:
$$E_{1/2}-E=-\operatorname{tr}\big(\tfrac12\Delta^{2e}+\Delta^{xc}\big)(D-D_0).\tag{14}$$

**Algorithm**

The radial integrals use $r_k=e^{x_k}$ with uniform step $\eta$ and weights $w_k=\eta r_k$. The Hartree potential $v_H(r)=r^{-1}\int_0^rn\,dr'+\int_r^\infty n/r'\,dr'$, with $n=4\pi r^2\rho$, needs cumulative integrals. Expanding the integrand in sinc functions of $x$ and using $\int_{-\infty}^{x_k}\operatorname{sinc}[(x-x_j)/\eta]\,dx=\eta\,[\tfrac12+s_{k-j}]$, with $s_m=\operatorname{Si}(\pi m)/\pi$, gives
$$v_H(r_k)=\sum_j\Big[\frac{\tfrac12+s_{k-j}}{r_k}+\frac{\tfrac12-s_{k-j}}{r_j}\Big]w_jn_j.$$
Because $s_m$ is odd, the bracket is symmetric in $k$ and $j$. The discrete $v_H$ is then exactly the derivative of the discrete $E_H$, and (10) and Janak's theorem hold on the grid. The factor $e^{-ae^{2x}}$ decays in the strip $|\operatorname{Im}x|<\pi/4$, so for Gaussian products the error falls as $e^{-\pi^2/4\eta}$.

```
extract(element, basis, functional, grid):
  for each kappa: orthonormalise P and Q = dP; build h
  4c SCF: occupy eigenvectors n+1, n+2, ... ; DIIS on FD - DF
          -> F0, C4, rho4, vH4, vxc4, Exc4
  for each kappa:
      (CL; CS) = upper n eigenvectors of F0
      X = CS CL^-1;  R = (1 + X^T X)^(-1/2);  U = (R; X R)
      C0 = U^T C4;   ht = U^T h U
  rho2 from P, C0, occupations -> vH2, vxc2, Exc2
  d2e = U^T vH4(4) U - vH2(LL);  dxc = U^T vxc4(4) U - vxc2(LL)
  Ec  = -tr(d2e D0)/2 - tr(dxc D0) + Exc4 - Exc2
  check: run() from an unrelated guess returns the 4c energies

run(ht, d2e, dxc, Ec, occupations):
  core = ht + d2e + dxc
  repeat: F = core + vHxc(LL)[rho2(D)]; diagonalise; new D; DIIS
  E = tr(core D) + EH + Exc + Ec
```

For a molecule, the atomic $\Delta$ are transformed to each atom's basis functions and placed on the diagonal blocks, the constants $E_c$ are added, and $U$ comes from one diagonalisation of the molecular $h$ plus the block sum of the atomic $v_{Hxc}^{(4)}$. A hybrid functional adds its exchange fraction to both terms of $\Delta^{2e}$, and (10) keeps its form because the exchange energy is also quadratic in $D$. Neither extension is tested here.

**Cost**

With $N_g$ radial points, an atomic iteration costs $O(N_gn^2)$ per $\kappa$ for the potential matrices, $O(n^3)$ per $\kappa$ for the diagonalisation, and $O(N_g^2)$ for $v_H$. The extraction adds a few operations of the same kinds, once per element, basis and functional, and the result can be stored. In the two-component run $\Delta$ is absorbed into the core matrix, so an iteration costs the same as in X2C-1e and needs no small-component two-electron integrals or small-component functions on the xc grid. For a molecule the set-up has the one 4c diagonalisation that X2C-1e has as well.

**Worked example: xenon**

The basis is even-tempered, 26s21p14d with ratio 2.2, and the grid has 576 points with $\eta=0.05$. Three tests validate the 4c code. The Hartree potential of a Gaussian charge matches the error-function form to $1.6\times10^{-13}$ Eh for $r>10^{-4}$ bohr. At smaller $r$ the factor $1/r_k$ in the kernel amplifies rounding errors, but the electronic charge there is negligible. The lowest level of each $\kappa$ for the bare nucleus matches the Dirac formula to a relative $1.2\times10^{-5}$ at worst. A neon calculation in a 7s4p basis gives $-128.055795$ Eh both here and in an independent PySCF Dirac–Kohn–Sham run. The program and its output follow the text.

The 4c atom has $E=-7444.2950$ Eh, $\varepsilon_{1s}=-1260.841$ Eh and spin–orbit splittings of $11.912$ Eh (2p) and $0.04662$ Eh (5p). The decimals serve the comparison between schemes and are not converged in the basis. A 40s33p22d basis with ratio 1.8 lowers $E$ by $0.049$ Eh and $\varepsilon_{1s}$ by about $0.014$ Eh, raises the 2p and 5p splittings by $0.002$ and $1\times10^{-5}$ Eh, and moves the traces below by up to $2\times10^{-4}$ Eh. The X2C-1e errors in $E$, $\varepsilon_{1s}$ and the 2p splitting are unchanged at the digits shown. The extraction gives $\operatorname{tr}\Delta^{2e}D_0=-7.4569$ Eh, $\operatorname{tr}\Delta^{xc}D_0=1.4211$ Eh and $\Delta E_{xc}=1.0662$ Eh, so $E_c=3.7284-1.4211+1.0662=3.3735$ Eh. The ratio $1.0662/1.4211=0.750$ has a simple origin. By (4), $\operatorname{tr}\Delta^{xc}D_0$ is the difference of $\int\rho\,v_{xc}$ between the two densities, and Slater exchange, being proportional to $\int\rho^{4/3}$, obeys $\int\rho\,v_x=\tfrac43E_x$. The ratio is $\tfrac34$ for exchange alone, and the numbers show that correlation does not change it at three figures.

The 1s expectation value of $\Delta^{2e}$ is $-2.5046$ Eh, of which the operator part is $-1.2471$ Eh and the density part $-2.5046+1.2471=-1.2575$ Eh. The leading-order argument makes the two equal at order $c^{-2}$. At the physical $c$ they still agree within 1%, although each is about a quarter smaller in magnitude than the leading-order value $-1.654$ Eh, so this close agreement goes beyond what that argument guarantees. For 2p$_{1/2}$ and 2p$_{3/2}$ the density parts are $0.1306-0.2415=-0.111$ Eh and $-0.3532+0.2559=-0.097$ Eh, close to the Darwin values $-0.121$ and $-0.105$ Eh.

The errors on the neutral atom are, in Eh (no total energy was defined for the two partial schemes):

| core matrix | $E$ | $\varepsilon_{1s}$ | 2p split | 5p split |
|---|---|---|---|---|
| X2C-1e | 2.6590 | 1.757 | 0.408 | 0.00197 |
| $\tilde h$ | 2.6589 | 1.758 | 0.408 | 0.00197 |
| $\tilde h+\Delta_l$ | – | 0.003 | 0.432 | 0.00203 |
| $\tilde h+\Delta^{SO}$ | – | 1.755 | −0.024 | −0.00006 |
| $\tilde h+\Delta^{2e}$ | −1.0670 | −0.623 | −0.078 | −0.00031 |

Full amfX2C, started from a screened model potential, differs from 4c by $4\times10^{-11}$ Eh in the energy and by at most $3\times10^{-9}$ Eh in any level. These are convergence and rounding residues, and the tests require less than $10^{-7}$ and $2\times10^{-6}$ Eh.

X2C-1e overestimates the 2p splitting by $0.408/11.912=3.4\%$ and the 5p splitting by $4.2\%$. The first two rows nearly coincide. The two $U$ differ by $\delta X=O(c^{-3})$, a coupling of order $c^{-1}$ over a gap $2c^2$, which enters $\tilde h$ at order $c^{-4}$. The X2C-1e error therefore lies in the missing $\Delta$. At $D_0$ the second row has the energy error $-\tfrac12\operatorname{tr}\Delta^{2e}D_0-\Delta E_{xc}=3.7284-1.0662=2.6622$ Eh, and relaxation lowers it by $0.0033$ Eh. The first-order change of the 2p splitting under $\Delta$ is $(-0.3532+0.0210)-(0.1306-0.0570)=-0.406$ Eh, which accounts for the $0.408$ Eh. The program tests that the scalar part repairs 1s and leaves most of the splitting error, and that the spin–orbit part does the reverse. The scalar part makes the 2p splitting error larger by $0.024$ Eh, and this amount, with opposite sign, is what the spin–orbit part alone leaves. The last row uses the constant $-\tfrac12\operatorname{tr}\Delta^{2e}D_0$. Its energy at $D_0$ lacks only $\Delta E_{xc}$, and minimisation can only lower it: $-1.0662-0.0008=-1.0670$ Eh, with the sign and smallness of the relaxation tested. The Hartree correction alone overshoots, by $0.62$ Eh for 1s, because $\Delta^{xc}$ has the opposite sign to $\Delta^{2e}$ in all five levels printed.

For a fractional 1s hole, $E-E^{(4)}$ is $1.7376\times10^{-4}$ Eh at $\lambda=0.02$ and $6.9508\times10^{-4}$ Eh at $\lambda=0.04$. The ratio is $4.000$ and the coefficient of $\lambda^2$ is $1.7376\times10^{-4}/0.02^2=0.434$ Eh. The half-trace errors are $-0.01118$ and $-0.02202$ Eh, with ratio $1.969$. Both ratios are tested. At $\lambda=0.02$, (11) gives $1.9674\times10^{-4}$ Eh from the Hartree part and $-0.2255\times10^{-4}$ Eh from xc, in sum $1.7419\times10^{-4}$ Eh against the self-consistent $E-E_{fr}=1.7388\times10^{-4}$ Eh. The difference of $0.2\%$ comprises the cubic xc terms and the $gH^{-1}g$ term, which are not separated. For this hole at this $\lambda$, LDA cancels only 11% of the Hartree part. At $\lambda=1$, $E-E_{fr}=0.4337$ Eh, while $E_{fr}-E^{(4)}=-2.000\times10^{-4}$ Eh agrees with (13) to four figures and is $0.05\%$ of the kernel term in magnitude. The frozen-$U$ term is not purely quadratic: at $\lambda=0.02$ it is $(1.7376-1.7388)\times10^{-4}=-1.2\times10^{-7}$ Eh, or $-3\times10^{-4}\lambda^2$ Eh. A conjecture is that the fall of the 1s weight $n_i=2-\lambda$ in (13) causes the change of the coefficient. At $\lambda=0.5$ the finite-difference $dE/dn$ and $\varepsilon_{1s}$ are both $-1274.8658$ Eh, whereas $dE_{1/2}/dn=-1274.2963$ Eh is off by $0.570$ Eh.

Binding energies from $\lambda=1$ holes (spherically averaged, spin-unpolarised) and their errors are, in Eh:

| hole | 4c | X2C-1e | amf, (9) | amf, half-trace |
|---|---|---|---|---|
| 1s | 1274.40 | −1.335 | 0.433 | −0.136 |
| 2p$_{1/2}$ | 187.44 | 0.116 | −0.0092 | 0.023 |
| 2p$_{3/2}$ | 175.32 | −0.276 | 0.0107 | −0.123 |
| 5p$_{3/2}$ | 0.4505 | −7.2×10⁻⁴ | 5×10⁻⁷ | −3.4×10⁻⁴ |

The 4c column holds values of the point-nucleus Dirac–Coulomb LDA model in this basis and is not a prediction of measured binding energies. In the 40s33p22d basis the 1s value rises by $0.014$ Eh ($0.4$ eV), the 2p values move by about $0.001$ Eh and their splitting by $0.002$ Eh, while the tabulated errors move by about $10^{-4}$ Eh at most. The remaining amfX2C error is $11.8$ eV for 1s, a relative $3.4\times10^{-4}$ of $34678$ eV and one third of the X2C-1e error of $-36.3$ eV. It is $-0.25$ and $+0.29$ eV for the 2p holes and about $10^{-5}$ eV for the 5p$_{3/2}$ ionisation at $12.26$ eV. The 2p binding-energy splitting of $12.125$ Eh ($329.9$ eV) has errors of $0.392$ Eh ($3.2\%$) and $-0.020$ Eh ($-0.16\%$). For 1s and 2p$_{3/2}$ the positive signs agree with (12), whose terms are then all non-negative. For 2p$_{1/2}$ the two terms of (12) compete. A hydrogenic function $P^2=\zeta^5r^4e^{-\zeta r}/24$ gives for the first term $\frac{1}{8c^2}\int P^4r^{-2}\,dr=\frac{1}{8c^2}\cdot\frac{720\,\zeta^3}{576\cdot128}=\frac{15\,\zeta^3}{12288\,c^2}$. One partial integration with $x=\zeta r$ and $dN_i/dx=x^4e^{-x}/24$ gives $\langle N_i/r^3\rangle=\frac{\zeta^3}{576}\int(x+1)x^4e^{-2x}dx=\frac{7\zeta^3}{1536}$, so for $\kappa=1$ the second term is $-\frac{28\,\zeta^3}{12288\,c^2}$. The sum is negative, as is the tabulated error. Equation (12) is of leading order in $c^{-2}$, unrelaxed and without the xc part, so it is used here for the signs of these errors and not for their size. X2C-1e has the same untransformed kernel, so its 1s error is estimated by the neutral-atom eigenvalue error with reversed sign plus the same kernel term, $-1.757+0.434=-1.32$ Eh, within 1% of the table value $-1.335$ Eh. The estimate omits the $\lambda^2$ part of $-\operatorname{tr}\Delta\,(D-D_0)$, which is formally of the same order $\lambda^2c^{-2}$, and the agreement shows only that this part is small for this hole.

One entry runs against the order counting: for the full 1s hole the half-trace error is smaller in magnitude than that of (9). Equation (14) accounts for it. The linear coefficient is $(-0.011181-0.000174)/0.02=-0.568$ Eh. The unrelaxed estimate is $\tfrac12(-2.5046)+0.6401=-0.612$ Eh, and by (14) the rest comes from the relaxation part of $\delta D$. The half-trace error is thus about $-0.568\lambda+0.434\lambda^2$, which is $-0.134$ Eh at $\lambda=1$ and would vanish near $\lambda=1.3$. This is a partial cancellation of two terms of opposite sign, which depends on the value of $\lambda$. For the 2p$_{1/2}$ and 2p$_{3/2}$ holes the half-trace form is worse by factors of $2.5$ and $12$, and for 5p$_{3/2}$ by several hundred.

**Stability**

The matrices have norm of order $cp_{\max}$, with $p_{\max}\sim\sqrt{a_{\max}}$ set by the tightest exponent, here $1.45\times10^7$ bohr$^{-2}$. Rounding errors in eigenvectors and commutators scale with this norm, so the threshold on $FD-DF$ must stay above that floor. The program uses $5\times10^{-8}$. The inversion of $C_L=R\tilde C$ is benign: its singular values are $(1+x^2)^{-1/2}$, with $x$ those of $X$, and for a free particle $x=cp/(\sqrt{c^2p^2+c^4}+c^2)<1$ bounds them below by $1/\sqrt2$. A strong attractive potential can raise $x$, so the condition number of $C_L$ is worth monitoring. Densities are formed as sums of squared orbital values, which keeps them non-negative in the tail where $\rho^{1/3}$ amplifies noise. Shells are occupied by their index within each $\kappa$, which holds a core hole in place as long as levels of the same $\kappa$ do not cross.

**Failure modes**

1. Inconsistent settings. The cancellation $F[D_0]=U^\dagger F_0U$ needs the same functional, value of $c$, nuclear model, basis and form of $R$ in extraction and use. A different xc grid leaves the quadrature difference in $v_{xc}^{LL}$ uncancelled. The fixed-point run is the check, and it must start from an unrelated guess.

2. Loss of the $n+n$ split. The construction (2) needs exactly $n$ positive-energy eigenvectors with invertible $C_L$. Pruning the tightest small-component functions before the decoupling can break this. A tight large-component function left without its image under $d$ lacks its kinetic energy, and the nuclear attraction can pull a level below $-2c^2$, so that fewer than $n$ positive-energy eigenvectors remain. Keeping the full kinetically balanced set until the decoupling is done avoids it.

3. Core holes. The error is largest for the deepest hole in the table, where it reaches $0.43$ Eh (xenon 1s), against about $0.01$ Eh in magnitude for the 2p holes. By (12) it depends on the spin–orbit term as well as on the compactness of the hole density. Extracting a second set of corrections from the core-hole ion makes that state exact again by the fixed-point identity, at the price of separate $U$, $\Delta$ and $E_c$ for each state.

4. Small orbital Hessian. The step from (11) to self-consistent energies assumes $gH^{-1}g\ll K$. Near-degenerate open shells or instabilities can violate it, and an open-shell atom also leaves the choice of the reference $D_0$ open.

5. Molecules. The fixed point is lost even for $D=\oplus D_0$. The attraction to nucleus B is transformed in $\tilde h$ in the region of atom A, while the repulsion from the electrons of B is not, since the block sum holds one-centre terms only. By the vector form of (5), the spin–orbit term from the field of nucleus B then lacks its screening. This error does not vanish with $\delta D$, and an atomic study cannot measure it.

6. Scope. The scheme reproduces its 4c parent and no more. Gaunt or Breit terms enter only if the atomic run contains them, and expectation values of other operators still need their own transformation $U^\dagger v^{(4)}U$, as (4) shows.

## Numbers as computed

```
c = 137.035999 au; 1 Eh = 27.211386 eV; Z = 54; Z/c = 0.39406
grid: 576 points, log step 0.05, r = 1.0e-11..30.6 bohr
basis 26s21p14d, ratio 2.2, max exps 1.454e+07 2.822e+05 2.828e+03 bohr^-2
checks: Hartree vs erf 1.6e-13 Eh; hydrogenic rel. error 1.2e-05
Ne 7s4p DKS: radial -128.055795 Eh, PySCF -128.055795 Eh
4c Xe: E = -7444.295017 Eh, EH = 2937.356863 Eh, Exc = -181.220158 Eh
4c eps(1s), 2p split, 5p split: -1260.84102 11.91184 0.046624 Eh
tr d2e D0 = -7.456894, tr dxc D0 = 1.421112, dExc = 1.066204, Ec = 3.373539 Eh
level: <d2e>, <dxc> (Eh) | <U^T vH U - vH> exact, Darwin, SO at c (Eh) | rel.dev at 10c
1s: -2.5046 0.6401 | -1.2471 -1.6541 0.0000 | 3.9e-03
2p1/2: 0.1306 -0.0570 | 0.2415 -0.1212 0.3801 | 2.8e-04
2p3/2: -0.3532 0.0210 | -0.2559 -0.1052 -0.1675 | 6.9e-04
3d3/2: 0.0436 -0.0047 | 0.0546 -0.0112 0.0666 | 9.8e-05
3d5/2: -0.0638 0.0024 | -0.0531 -0.0108 -0.0431 | 1.7e-04
errors vs 4c (Eh): E_total, eps(1s), 2p split, 5p split
X2C-1e: 2.6590e+00 1.7572e+00 4.0777e-01 1.9695e-03
ht only: 2.6589e+00 1.7579e+00 4.0777e-01 1.9695e-03
ht+scalar: n/a 2.7000e-03 4.3201e-01 2.0298e-03
ht+SO: n/a 1.7552e+00 -2.3820e-02 -5.9431e-05
ht+d2e: -1.0670e+00 -6.2338e-01 -7.8332e-02 -3.0670e-04
amfX2C: -4.0018e-11 -2.8851e-09 -3.1065e-11 1.1767e-10
amfX2C max level error 2.9e-09 Eh; ht+d2e relaxation -7.6594e-04 Eh
1s hole lam=0.02: E-E4c = 1.73762e-04 Eh, Ehalf-E4c = -1.11812e-02 Eh
1s hole lam=0.04: E-E4c = 6.95078e-04 Eh, Ehalf-E4c = -2.20163e-02 Eh
ratios on doubling lam: 4.000 (variational), 1.969 (half-trace)
lam=0.02: E-Efr = 1.73882e-04 Eh; kernel Hartree 1.96740e-04, xc -2.25472e-05, sum 1.74193e-04 Eh
lam=1: E-Efr = 4.33692e-01, Efr-E4c = -1.99989e-04, perturbative -1.99985e-04 Eh
Janak lam=0.5: eps(1s) -1274.86581, dE/dn -1274.86581, dEhalf/dn -1274.29626 Eh
Delta-SCF: BE(4c) Eh, eV | error X2C-1e Eh, eV | error amfX2C Eh, eV | half-trace Eh
1s: 1274.40286 34678.268 | -1.3349e+00 -3.6326e+01 | 4.3349e-01 1.1796e+01 | -1.3606e-01
2p1/2: 187.44499 5100.638 | 1.1611e-01 3.1596e+00 | -9.1752e-03 -2.4967e-01 | 2.3038e-02
2p3/2: 175.31974 4770.693 | -2.7583e-01 -7.5056e+00 | 1.0678e-02 2.9057e-01 | -1.2340e-01
5p3/2: 0.45053 12.260 | -7.2380e-04 -1.9695e-02 | 4.7651e-07 1.2966e-05 | -3.3594e-04
2p BE splitting: 12.12525 Eh = 329.945 eV; errors 3.9194e-01, -1.9854e-02 Eh
```
